**Half-charge depth of holes trapped in an exponential tail**

In the mean-field approximation, trapped holes in a thick, undoped film with a dilute tail and T < T0 follow p(x) = 2εkT0/[q²(x + x0)²], and half of the gate-induced charge lies within x0 = 2εkT0/(qσ). Here x is the depth from the insulator, ε the film permittivity, kT0 the energy width of the tail, q the elementary charge and σ the induced charge per area. The program computes the tail occupation by quadrature of the Fermi function and integrates Poisson's equation numerically with it. It asserts agreement with the closed profile and half depth, the finite-thickness correction, the logarithmic mean depth, the inverse dependence on σ, the independence of T between 100 and 200 K, and the replacement of T0 by T in a case with T > T0. For rough polymer-transistor parameters with 5 V across the oxide, x0 is 3.18 nm, and the numerical half depth in an 80 nm film at 300 K is 3.20 nm. The output also sizes neglected effects: doping of 10¹⁶ cm⁻³ lowers the half depth of a thick film by about 7%, and the hole-hole energy at a typical spacing is about 0.8 kT0, so correlations beyond the mean field are not negligible. At 30 V, x0 falls to 0.53 nm, less than one 1.6 nm molecular layer, and a continuous profile loses its meaning.

## Check in Python

```python
# Mean-field result under test: holes trapped in an exponential tail of states,
#   g(E) = Nt/(k T0) exp(-E/(k T0)), E >= 0 above the valence edge, T < T0,
# accumulate in a thick film as p(x) = 2 eps k T0 / (q^2 (x + x0)^2), and half
# of the gate-induced sheet charge sigma lies within x0 = 2 eps k T0/(q sigma).
# x: depth from the insulator; d: film thickness; eps: film permittivity.
# h: height of the Fermi level above the local valence edge, in units of k T0.
# f: field divided by its value at the insulator (= charge share lying deeper).
import numpy as np
from scipy.constants import e as q, k, epsilon_0, pi
from scipy.integrate import quad, simpson, solve_ivp
from scipy.interpolate import CubicSpline
from scipy.optimize import brentq
from scipy.special import expit

# Rough values in the regime of poly(3-hexylthiophene) on silicon dioxide
T, T0 = 300.0, 400.0
eps_r, eps_ox_r = 3.0, 3.9
eps = eps_r * epsilon_0
Nt = 1e27                 # m^-3
d, t_ox = 80e-9, 300e-9   # m
V_ox, V_high = 5.0, 30.0  # V across the oxide
lamella, layers = 1.6e-9, 50
p_dope = 1e22             # m^-3
breakdown = 1e9           # V/m, rough for silicon dioxide
C_ox = eps_ox_r * epsilon_0 / t_ox
sigma = C_ox * V_ox


def half_scale(temperature, charge):
    return 2 * eps * k * temperature / (q * charge)


def tail_occupation(alpha):
    """Spline of ln(p/Nt) against h, by quadrature of the Fermi function."""
    s = np.linspace(0, 80, 4001)
    h = np.linspace(-5, 40, 901)
    integrand = np.exp(-s) * expit((s[None, :] - h[:, None]) / alpha)
    return CubicSpline(h, np.log(simpson(integrand, x=s, axis=1)))


def numerical_film(temp, temp0, charge):
    """Integrate Poisson's equation from the field-free back face."""
    x0 = half_scale(temp0, charge)
    unit = charge / (q * x0)
    ln_p = tail_occupation(temp / temp0)

    def density(h):
        return Nt * np.exp(ln_p(np.maximum(h, -5)))

    def slope(y, w):
        return [-2 * w[1], float(density(w[0])) / unit]

    def too_large(y, w):
        return w[1] - 3
    too_large.terminal = True

    def march(h_back, dense=False):
        return solve_ivp(slope, (0, d / x0), [h_back, 0.0], method="DOP853",
                         rtol=1e-9, atol=1e-12, events=too_large,
                         dense_output=dense)
    h_back = brentq(lambda h: march(h).y[1, -1] - 1, 5, 38, xtol=1e-11)
    sol = march(h_back, True).sol
    y_half = brentq(lambda y: sol(y)[1] - 0.5, 0, d / x0)

    def profile(x):
        return density(sol((d - np.asarray(x)) / x0)[0])

    def depth_of(share):
        return d - x0 * brentq(lambda y: sol(y)[1] - 1 + share, 0, d / x0)
    return {"half": d - x0 * y_half, "p": profile, "depth": depth_of,
            "h_surface": float(sol(d / x0)[0]), "h_back": h_back}


def closed_film(temp0, charge):
    """Closed solution for a finite film: half depth and density profile."""
    x0 = half_scale(temp0, charge)
    kd = brentq(lambda t: t * np.tan(t) - d / x0, 1e-6, pi / 2 - 1e-9)
    kappa = kd / d
    p_back = 2 * eps * k * temp0 * kappa**2 / q**2
    half = d - np.arctan(0.5 * np.tan(kd)) / kappa
    return half, lambda x: p_back / np.cos(kappa * (d - x))**2


x0 = half_scale(T0, sigma)


def thick_profile(x):
    return 2 * eps * k * T0 / (q**2 * (x + x0)**2)


# Occupation of the tail, and the overcount from extending it below the edge
for alpha in (0.25, 0.5):
    expected = pi * alpha / np.sin(pi * alpha) * np.exp(-20)
    assert abs(np.exp(tail_occupation(alpha)(20.0)) / expected - 1) < 1e-5
alpha = T / T0
full = pi * alpha / np.sin(pi * alpha) * np.exp(-8)
overcount = full - np.exp(tail_occupation(alpha)(8.0))
assert abs(overcount / (alpha / (1 - alpha) * np.exp(-8 / alpha)) - 1) < 1e-3

# Profile and half depth: Poisson integration against closed results
cold = numerical_film(100.0, T0, sigma)
closed_half, closed_p = closed_film(T0, sigma)
xs = np.linspace(0, d, 81)
assert np.max(np.abs(cold["p"](xs) / closed_p(xs) - 1)) < 1e-4
assert abs(cold["half"] / closed_half - 1) < 1e-4
near = np.linspace(0, x0, 9)   # remaining difference: finite thickness
assert np.max(np.abs(cold["p"](near) / thick_profile(near) - 1)) < 0.02
assert abs(cold["half"] / x0 - 1) < 0.015
series_half = x0 * (1 - 7 * pi**2 / 12 * (x0 / (d + x0))**2)
assert abs(cold["half"] / series_half - 1) < 3e-4
back_ratio = float(cold["p"](d)) / thick_profile(d)
assert abs(back_ratio / (pi**2 / 4) - 1) < 1e-3

# Mean depth from its definition against the logarithmic law
fine = np.linspace(0, d, 8001)
p_fine = cold["p"](fine)
mean_depth = simpson(fine * p_fine, x=fine) / simpson(p_fine, x=fine)
mean_law = x0 * np.log(2 * (d + x0) / (pi * x0))
assert abs(mean_depth / mean_law - 1) < 2e-3

# Independence of T, inverse law in the charge, and T above T0
mid = numerical_film(200.0, T0, sigma)
assert abs(mid["half"] / cold["half"] - 1) < 1e-3
double = numerical_film(100.0, T0, 2 * sigma)
assert abs(double["half"] / closed_film(T0, 2 * sigma)[0] - 1) < 1e-4
assert abs(2 * double["half"] / cold["half"] - 1) < 0.015
shallow = numerical_film(400.0, 200.0, sigma)
assert abs(shallow["half"] / closed_film(400.0, sigma)[0] - 1) < 0.01

# Working temperature: effect of the end of the tail at the valence edge
warm = numerical_film(T, T0, sigma)
edge_shift = warm["half"] / cold["half"] - 1
assert 0 < edge_shift < 0.1
p_surface = float(warm["p"](0.0))
E_F = warm["h_surface"] * k * T0
free_share = Nt * np.exp(-E_F / (k * T)) / p_surface

# Doped thick film with neutral bulk, density in units of sigma/(q x0)
nb = p_dope * q * x0 / sigma


def doped_f2(u):
    return np.exp(u) - nb - nb * (u - np.log(nb))


u_surface = brentq(lambda u: doped_f2(u) - 1, np.log(nb), 3)
u_half = brentq(lambda u: doped_f2(u) - 0.25, np.log(nb), 3)
doped_half = quad(lambda u: 0.5 / np.sqrt(doped_f2(u)), u_half, u_surface)[0]
check = solve_ivp(lambda y, w: [-2 * w[1], nb - np.exp(w[0])],
                  (0, doped_half), [u_surface, 1.0], rtol=1e-10, atol=1e-12)
assert abs(check.y[1, -1] - 0.5) < 1e-6


def layered_film(charge):
    """Charge shares of separate molecular layers, gate side first."""
    b = lamella / half_scale(T0, charge)

    def shares(log_n):
        n, f, out = np.exp(log_n), 0.0, []
        for _ in range(layers):
            f += n * b
            out.append(n * b)
            if f > 3:
                break
            n *= np.exp(2 * f * b)
        return np.array(out)
    root = brentq(lambda z: shares(z).sum() - 1, -40, 0, xtol=1e-13)
    return shares(root)[::-1]


layer_share = layered_film(sigma)
assert len(layer_share) == layers and abs(layer_share.sum() - 1) < 1e-6
edges = lamella * np.arange(layers + 1)
layer_half = np.interp(0.5, np.r_[0, np.cumsum(layer_share)], edges)
sigma_high = C_ox * V_high
x0_high = half_scale(T0, sigma_high)
high_share = layered_film(sigma_high)

# Single-hole energies left out of the plane-averaged potential
spacing = np.sqrt(q / sigma)
pair_energy = q / (4 * pi * eps * spacing)
contrast = (eps_ox_r - eps_r) / (eps_ox_r + eps_r)
image_energy = contrast * q / (16 * pi * eps * x0)

nm, cc = 1e9, 1e-6
print(f"temperature T = {T:.0f} K, tail T0 = {T0:.0f} K")
print(f"kT0 = {k*T0/q:.5f} eV, kT = {k*T/q:.5f} eV")
print(f"relative permittivity: film {eps_r:.1f}, oxide {eps_ox_r:.1f}")
print(f"tail states Nt = {Nt*cc:.1e} cm^-3")
print(f"film {d*nm:.0f} nm, oxide {t_ox*nm:.0f} nm, V_ox = {V_ox:.0f} V")
print(f"oxide capacitance = {C_ox*1e5:.3f} nF/cm2")
print(f"sheet charge = {sigma*100:.5f} uC/cm2")
print(f"sheet hole density = {sigma/q*1e-4:.3e} cm^-2")
print(f"film field at oxide = {sigma/eps*1e-8:.4f} MV/cm")
print(f"half depth x0, thick film = {x0*nm:.3f} nm")
print(f"surface density, formula = {thick_profile(0)*cc:.3e} cm^-3")
print("depth nm | p thick formula | p numerical film at T (cm^-3)")
for x in (0.0, x0, 10e-9, 30e-9, d):
    print(f"{x*nm:7.3f} | {thick_profile(x)*cc:.3e} | "
          f"{float(warm['p'](x))*cc:.3e}")
print(f"half depth, closed finite film = {closed_half*nm:.3f} nm")
print(f"half depth, series finite film = {series_half*nm:.3f} nm")
for temp, case in ((100, cold), (200, mid), (T, warm)):
    print(f"half depth, numerical at {temp:.0f} K = {case['half']*nm:.3f} nm")
print(f"half depth, doubled charge, 100 K = {double['half']*nm:.3f} nm")
print(f"T0=200 K, T=400 K: numerical half = {shallow['half']*nm:.3f} nm")
print(f"90% depth: thick {9*x0*nm:.2f} nm, "
      f"film at 100 K {cold['depth'](0.9)*nm:.2f} nm")
print(f"mean depth at 100 K = {mean_depth*nm:.2f} nm, "
      f"log law = {mean_law*nm:.2f} nm")
print(f"back density / thick formula, 100 K = {back_ratio:.4f}")
print(f"finite-thickness shift of half depth = {100*(closed_half/x0-1):.2f} %")
print(f"tail-edge shift at T = {100*edge_shift:.2f} %")
print(f"surface Fermi level above valence edge = {E_F/q:.4f} eV")
print(f"free/trapped at surface, Nt band states = {100*free_share:.2f} %")
bend = (warm["h_back"] - warm["h_surface"]) * k * T0 / q
print(f"potential drop across film = {bend:.4f} V")
print(f"assumed doping = {p_dope*cc:.1e} cm^-3")
print(f"doped thick film half depth = {doped_half*x0*nm:.3f} nm")
print(f"doping shift = {100*(doped_half-1):.2f} %")
print(f"layer thickness = {lamella*nm:.1f} nm, layers = {layers}")
print(f"layered film half depth = {layer_half*nm:.3f} nm")
print(f"first-layer share at {V_ox:.0f} V: continuum "
      f"{lamella/(lamella+x0):.3f}, layered {layer_share[0]:.3f}")
print(f"x0 at {V_high:.0f} V = {x0_high*nm:.3f} nm")
print(f"first-layer share at {V_high:.0f} V: continuum "
      f"{lamella/(lamella+x0_high):.3f}, layered {high_share[0]:.3f}")
print(f"typical in-plane hole spacing = {spacing*nm:.2f} nm")
print(f"hole-hole energy at spacing = {pair_energy:.4f} eV")
print(f"hole-hole energy / kT0 = {pair_energy*q/(k*T0):.3f}")
print(f"image energy size at x0 = {image_energy:.4f} eV")
print(f"oxide field = {V_ox/t_ox*1e-8:.4f} MV/cm")
print(f"rough oxide breakdown = {breakdown*1e-8:.0f} MV/cm")
print(f"oxide field / breakdown = {V_ox/t_ox/breakdown:.4f}")
print("tests ok")
```

Running it gives:

```
temperature T = 300 K, tail T0 = 400 K
kT0 = 0.03447 eV, kT = 0.02585 eV
relative permittivity: film 3.0, oxide 3.9
tail states Nt = 1.0e+21 cm^-3
film 80 nm, oxide 300 nm, V_ox = 5 V
oxide capacitance = 11.510 nF/cm2
sheet charge = 0.05755 uC/cm2
sheet hole density = 3.592e+11 cm^-2
film field at oxide = 0.2167 MV/cm
half depth x0, thick film = 3.182 nm
surface density, formula = 1.129e+18 cm^-3
depth nm | p thick formula | p numerical film at T (cm^-3)
  0.000 | 1.129e+18 | 1.114e+18
  3.182 | 2.822e+17 | 2.847e+17
 10.000 | 6.578e+16 | 6.773e+16
 30.000 | 1.038e+16 | 1.194e+16
 80.000 | 1.652e+15 | 4.098e+15
half depth, closed finite film = 3.155 nm
half depth, series finite film = 3.155 nm
half depth, numerical at 100 K = 3.155 nm
half depth, numerical at 200 K = 3.156 nm
half depth, numerical at 300 K = 3.196 nm
half depth, doubled charge, 100 K = 1.587 nm
T0=200 K, T=400 K: numerical half = 3.159 nm
90% depth: thick 28.64 nm, film at 100 K 25.47 nm
mean depth at 100 K = 8.95 nm, log law = 8.95 nm
back density / thick formula, 100 K = 2.4676
finite-thickness shift of half depth = -0.83 %
tail-edge shift at T = 1.30 %
surface Fermi level above valence edge = 0.2736 eV
free/trapped at surface, Nt band states = 2.27 %
potential drop across film = 0.1952 V
assumed doping = 1.0e+16 cm^-3
doped thick film half depth = 2.945 nm
doping shift = -7.44 %
layer thickness = 1.6 nm, layers = 50
layered film half depth = 3.220 nm
first-layer share at 5 V: continuum 0.335, layered 0.330
x0 at 30 V = 0.530 nm
first-layer share at 30 V: continuum 0.751, layered 0.715
typical in-plane hole spacing = 16.68 nm
hole-hole energy at spacing = 0.0288 eV
hole-hole energy / kT0 = 0.835
image energy size at x0 = 0.0049 eV
oxide field = 0.1667 MV/cm
rough oxide breakdown = 10 MV/cm
oxide field / breakdown = 0.0167
tests ok
```
